# The Kennedy–O'Brien correction: donor density from equilibrium electron density: a numerical check

```python
# Result under test (equilibrium, nondegenerate electrons, ionized donors):
#     N_D(x) = n(x) - K * d^2(ln n)/dx^2,    K = eps*k*T/q^2
# N_D: donor density, n: electron density, x: depth, eps: permittivity,
# k: Boltzmann constant, T: temperature, q: elementary charge.
# Program units: depth in nm, density in cm^-3, K in cm^-3 nm^2.
# The equilibrium n is found by minimizing a free energy, not from the formula.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded

temperature = 300.0
rel_permittivity = 16.0            # germanium, rough
mass_long, mass_trans = 1.6, 0.08  # germanium L valleys, rough, electron masses
intrinsic = 2e13                   # cm^-3, rough
level_ground, level_upper = 13.0, 10.0   # donor binding, meV, rough
breakdown_field = 0.1              # MV/cm, rough lower bound, not the onset
peak, centre, straggle, background = 5e16, 200.0, 50.0, 1e15

thermal_energy = const.k * temperature
thermal_voltage = thermal_energy / const.e
eps = rel_permittivity * const.epsilon_0
K = eps * thermal_energy / const.e**2 * 1e12


def donors(x):
    return background + peak * np.exp(-(x - centre)**2 / (2 * straggle**2))


def electron_density(flux, doping, h):
    """Gauss's law: flux is displacement/q on cell faces, zero at both ends."""
    return doping - np.diff(np.concatenate(([0.0], flux, [0.0]))) / h


def free_energy(flux, doping, h):
    """Field energy plus ideal-gas free energy, divided by kT."""
    n = electron_density(flux, doping, h)
    return h * np.sum(flux**2) / (2 * K) + h * np.sum(n * (np.log(n) - 1))


def minimize_free_energy(doping, h):
    """Newton descent; each step changes n by at most half of itself."""
    flux = np.zeros(len(doping) - 1)
    for _ in range(500):
        n = electron_density(flux, doping, h)
        gradient = h * flux / K + np.diff(np.log(n))
        bands = np.zeros((3, len(flux)))
        bands[1] = h / K + (1 / n[1:] + 1 / n[:-1]) / h
        bands[0, 1:] = -1 / (n[1:-1] * h)
        bands[2, :-1] = -1 / (n[1:-1] * h)
        move = solve_banded((1, 1), bands, -gradient)
        change = np.diff(np.concatenate(([0.0], move, [0.0]))) / h
        largest = np.max(np.abs(change / n))
        flux = flux + min(1.0, 0.5 / max(largest, 1e-300)) * move
        if largest < 1e-9:
            return flux, electron_density(flux, doping, h)
    raise RuntimeError("free-energy minimization did not converge")


def curvature(values, spacing):
    """Fourth-order second derivative; two points are lost at each end."""
    v = values
    return (-v[:-4] + 16 * v[1:-3] - 30 * v[2:-2] + 16 * v[3:-1] - v[4:]) / (
        12 * spacing**2)


def simulate_cv(nodes, doping, log_start, drops):
    """Ideal C-V profile: surface potential lowered by drops (in kT/q).

    Holes are left out, which assumes deep depletion. With equilibrium holes
    the implant's depletion width would stall near 174 nm, before the peak.
    """
    h = nodes[1] - nodes[0]
    u = log_start.copy()
    stiffness = K / h**2
    widths = []

    def jacobian(log_n):
        bands = np.zeros((3, len(log_n) - 1))
        bands[0, 1:] = stiffness
        bands[1] = -2 * stiffness - np.exp(log_n[1:])
        bands[2, :-1] = stiffness
        bands[2, -2] = 2 * stiffness
        return bands

    for drop in drops:
        u[0] = log_start[0] - drop
        for _ in range(100):
            right = np.append(u[2:], u[-2])
            residual = (stiffness * (u[:-1] - 2 * u[1:] + right)
                        - np.exp(u[1:]) + doping[1:])
            move = solve_banded((1, 1), jacobian(u), -residual)
            u[1:] += move
            if np.max(np.abs(move)) < 1e-7:
                break
        else:
            raise RuntimeError("Poisson solution did not converge")
        source = np.zeros(len(u) - 1)
        source[0] = -stiffness
        response = np.append(1.0, solve_banded((1, 1), jacobian(u), source))
        moved = np.exp(u) * response
        charge_slope = h * (np.sum(moved) - 0.5 * (moved[0] + moved[-1]))
        widths.append(K / charge_slope)
    widths = np.array(widths)
    width_slope = CubicSpline(drops, widths)(drops, 1)
    return widths, K / (widths * width_slope)


# Equilibrium of the implanted layer
h = 1.0
length = 2000.0
cells = np.arange(0.5 * h, length, h)
flux, n_cells = minimize_free_energy(donors(cells), h)

# The state found is a true minimum of the directly evaluated free energy
faces = np.arange(1, len(cells)) * h
bump = 1e15 * np.exp(-(faces - 300.0)**2 / (2 * 40.0**2))
lowest = free_energy(flux, donors(cells), h)
assert free_energy(flux + bump, donors(cells), h) > lowest
assert free_energy(flux - bump, donors(cells), h) > lowest

# Recover the donors from coarser samples of ln n
log_n = CubicSpline(cells, np.log(n_cells))
spacing = 5.0
samples = np.arange(10.0, 1500.0, spacing)
depth = samples[2:-2]
n = np.exp(log_n(depth))
recovered = n - K * curvature(log_n(samples), spacing)
raw_error = np.max(np.abs(n / donors(depth) - 1))
recovery_error = np.max(np.abs(recovered / donors(depth) - 1))
assert recovery_error < 5e-3      # mesh error of solver and stencil
assert raw_error > 0.5            # the correction matters in this case

# A weak donor ripple is reduced by 1/(1 + (k L_D)^2)
ripple, wavelength = 0.01, 100.0
wave = np.cos(2 * np.pi * cells / wavelength)
_, n_ripple = minimize_free_energy(peak * (1 + ripple * wave), h)
ripple_seen = 2 * np.mean((n_ripple / peak - 1) * wave) / ripple
debye_peak = np.sqrt(K / peak)
ripple_law = 1 / (1 + (2 * np.pi * debye_peak / wavelength)**2)
assert abs(ripple_seen / ripple_law - 1) < 3e-3

# Ideal C-V measurement: uniform doping first, then the implant
nodes = np.arange(0.0, 601.0, 1.0)
uniform = np.full(len(nodes), peak)
drops = np.arange(0.0, 40.01, 0.25)
_, cv_uniform = simulate_cv(nodes, uniform, np.log(uniform), drops)
tested = (drops > 10) & (drops < 38)
cv_uniform_error = np.max(np.abs(cv_uniform[tested] / peak - 1))
assert cv_uniform_error < 5e-3

nodes = np.arange(0.0, length + 0.5, 1.0)
drops = np.arange(0.0, 70.01, 0.25)
widths, cv_density = simulate_cv(nodes, donors(nodes), log_n(nodes), drops)
assert np.all(np.diff(widths) > 0)
assert widths[0] < 140 and widths[-1] > 620
cv_samples = np.arange(140.0, 621.0, spacing)
log_cv = CubicSpline(widths, np.log(cv_density))(cv_samples)
cv_depth = cv_samples[2:-2]
cv_read = np.exp(log_cv[2:-2])
cv_corrected = cv_read - K * curvature(log_cv, spacing)
charge = CubicSpline(drops, K / widths).antiderivative()
drop_600 = np.interp(600.0, widths, drops)
field_600 = 10 * thermal_voltage * charge(drop_600) / K   # V/nm to MV/cm

# Degenerate electrons: expansion checked against the Fermi integral
mass_dos = (mass_long * mass_trans**2)**(1 / 3) * const.m_e
band_density = 4 * 2 * (mass_dos * thermal_energy
                        / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
at_peak = int(np.argmin(np.abs(depth - centre)))
filling = n[at_peak] / band_density
eta = np.log(filling) + filling / np.sqrt(8)
integral = quad(lambda t: t**2 / (1 + np.exp(t**2 - eta)), 0, 12,
                epsabs=1e-13, epsrel=1e-11)[0]
assert abs(4 / np.sqrt(np.pi) * integral / filling - 1) < 1e-5
n_samples = np.exp(log_n(samples))
shift_degenerate = -K * curvature(
    n_samples / (np.sqrt(8) * band_density), spacing)[at_peak]

# Debye-Hueckel estimate of the many-body shift (K converted to nm^-1)
many_body = -1 / (8 * np.pi * K * 1e-21 * np.sqrt(K / n_samples))
shift_many_body = -K * curvature(many_body, spacing)[at_peak]

# Neutral donors: ground doublet only, then all eight valley states
kT_meV = 1e3 * thermal_voltage
weight_two = filling * 2 * np.exp(level_ground / kT_meV)
weight_eight = weight_two + filling * 6 * np.exp(level_upper / kT_meV)
neutral_two = weight_two / (1 + weight_two)
neutral_eight = weight_eight / (1 + weight_eight)

# Quantum correction to ln n, with the valley-averaged inverse mass
inverse_mass = (1 / mass_long + 2 / mass_trans) / (3 * const.m_e)
quantum = const.hbar**2 * inverse_mass / (
    12 * thermal_energy * (straggle * 1e-9)**2)

# Noise in the correction from a three-point second difference
noise, noise_spacing = 0.01, 10.0
random = np.random.default_rng(1)
log_noise = np.log(1 + noise * random.standard_normal(200000))
noise_seen = K * np.std(np.diff(log_noise, 2)) / noise_spacing**2
noise_law = np.sqrt(6) * K * noise / noise_spacing**2
assert abs(noise_seen / noise_law - 1) < 0.02

print(f"temperature: {temperature:.0f} K")
print(f"relative permittivity (rough): {rel_permittivity:.0f}")
print(f"thermal voltage kT/q: {1e3 * thermal_voltage:.2f} mV")
print(f"implant peak above background: {peak:.1e} cm^-3")
print(f"peak depth: {centre:.0f} nm; straggle: {straggle:.0f} nm")
print(f"background donors: {background:.1e} cm^-3")
dose = peak * np.sqrt(2 * np.pi) * straggle * 1e-7
print(f"implanted dose (full Gaussian): {dose:.3e} cm^-2")
print(f"K = eps kT/q^2: {K:.4e} cm^-3 nm^2")
print(f"K/straggle^2: {K / straggle**2:.3e} cm^-3")
print(f"Debye length at 5e16 cm^-3: {debye_peak:.2f} nm")
print(f"Debye length at background: {np.sqrt(K / background):.1f} nm")
print("depth nm | donors | n | corrected n  (cm^-3)")
for d in (100, 150, 200, 250, 300, 350, 400, 600):
    i = int(np.argmin(np.abs(depth - d)))
    print(f"{d:4d} | {donors(depth[i]):.3e} | {n[i]:.3e} | {recovered[i]:.3e}")
print("depth nm | C-V reading | corrected C-V  (cm^-3)")
for d in (150, 200, 250, 300, 350, 400, 600):
    i = int(np.argmin(np.abs(cv_depth - d)))
    print(f"{d:4d} | {cv_read[i]:.3e} | {cv_corrected[i]:.3e}")
worst = int(np.argmax(np.abs(n / donors(depth) - 1)))
print(f"largest error of n as donors: {100 * raw_error:.1f} %")
print(f"  at depth: {depth[worst]:.0f} nm")
print(f"largest error after correction: {100 * recovery_error:.3f} %")
print(f"ripple wavelength: {wavelength:.0f} nm")
print(f"ripple factor, solved: {ripple_seen:.4f}; law: {ripple_law:.4f}")
print(f"C-V error, uniform doping: {100 * cv_uniform_error:.3f} %")
print(f"surface band bending at 600 nm: {thermal_voltage * drop_600:.2f} V")
print(f"surface field at 600 nm: {field_600:.3f} MV/cm")
print(f"breakdown field (rough lower bound): {breakdown_field:.1f} MV/cm")
print(f"band density of states: {band_density:.2e} cm^-3")
print(f"degeneracy shift of N_D at peak: {shift_degenerate:.2e} cm^-3")
print(f"many-body shift at peak (estimate): {shift_many_body:.2e} cm^-3")
print(f"neutral donors at peak, 2 states: {100 * neutral_two:.1f} %")
print(f"neutral donors at peak, 8 states: {100 * neutral_eight:.1f} %")
print(f"largest hole density, unbiased layer: {intrinsic**2 / np.min(n):.1e} cm^-3")
print(f"quantum correction to ln n: {quantum:.1e}")
print(f"correction change for +10 K: {100 * 10 / temperature:.1f} %")
print(f"noise input: {100 * noise:.0f} % at {noise_spacing:.0f} nm spacing")
print(f"noise in N_D, sampled: {noise_seen:.2e} cm^-3")
print(f"noise in N_D, law: {noise_law:.2e} cm^-3")
print("done: every assertion held")
```

It prints:

```
temperature: 300 K
relative permittivity (rough): 16
thermal voltage kT/q: 25.85 mV
implant peak above background: 5.0e+16 cm^-3
peak depth: 200 nm; straggle: 50 nm
background donors: 1.0e+15 cm^-3
implanted dose (full Gaussian): 6.267e+11 cm^-2
K = eps kT/q^2: 2.2859e+19 cm^-3 nm^2
K/straggle^2: 9.143e+15 cm^-3
Debye length at 5e16 cm^-3: 21.38 nm
Debye length at background: 151.2 nm
depth nm | donors | n | corrected n  (cm^-3)
 100 | 7.767e+15 | 1.082e+16 | 7.767e+15
 150 | 3.133e+16 | 2.680e+16 | 3.133e+16
 200 | 5.100e+16 | 4.194e+16 | 5.100e+16
 250 | 3.133e+16 | 2.635e+16 | 3.133e+16
 300 | 7.767e+15 | 9.951e+15 | 7.767e+15
 350 | 1.555e+15 | 4.447e+15 | 1.555e+15
 400 | 1.017e+15 | 2.689e+15 | 1.017e+15
 600 | 1.000e+15 | 1.262e+15 | 1.000e+15
depth nm | C-V reading | corrected C-V  (cm^-3)
 150 | 2.546e+16 | 2.663e+16
 200 | 4.174e+16 | 5.131e+16
 250 | 2.634e+16 | 3.015e+16
 300 | 1.090e+16 | 9.174e+15
 350 | 5.185e+15 | 3.185e+15
 400 | 3.051e+15 | 1.621e+15
 600 | 1.193e+15 | 7.956e+14
largest error of n as donors: 344.8 %
  at depth: 20 nm
largest error after correction: 0.005 %
ripple wavelength: 100 nm
ripple factor, solved: 0.3566; law: 0.3565
C-V error, uniform doping: 0.062 %
surface band bending at 600 nm: 1.68 V
surface field at 600 nm: 0.077 MV/cm
breakdown field (rough lower bound): 0.1 MV/cm
band density of states: 1.02e+19 cm^-3
degeneracy shift of N_D at peak: 1.32e+13 cm^-3
many-body shift at peak (estimate): -3.38e+14 cm^-3
neutral donors at peak, 2 states: 1.3 %
neutral donors at peak, 8 states: 4.8 %
largest hole density, unbiased layer: 4.0e+11 cm^-3
quantum correction to ln n: 8.4e-04
correction change for +10 K: 3.3 %
noise input: 1 % at 10 nm spacing
noise in N_D, sampled: 5.59e+15 cm^-3
noise in N_D, law: 5.60e+15 cm^-3
done: every assertion held
```
